# Thermopower of a liquid metal, built step by step

A liquid metal carries current by electrons, yet the sign of its thermopower is not fixed by the sign of their charge. Seven problems lead from the Boltzmann equation to a formula for that sign and then to a model of liquid Al, Ga and In. Where the text says **Predict**, stop and write down an answer before reading on.

**Conventions.** The elementary charge is $e>0$, so an electron carries $-e$. The thermopower is $\alpha=\mathcal E/\nabla T$ at zero current, where $\mathcal E$ is the electrochemical field. Electrons have energy $E=\hbar^2k^2/2m$, with $m$ the free-electron mass. The letter $K$ is the wavenumber transferred in a collision, $k$ that of the electron, and $S(K)$ is the static structure factor of the ions.

## Problem 1. From conductivity to thermopower

Let $\sigma(E)$ be the conductivity that the metal would have if its Fermi level lay at $E$. In the relaxation-time approximation, the Boltzmann equation gives the current density

$$j=\int\sigma(E)\left(-\frac{\partial f}{\partial E}\right)\left[\mathcal E+\frac{E-\mu}{eT}\nabla T\right]dE .$$

Find $\alpha$ to lowest order in $k_BT/E_F$.

**Predict:** if faster electrons conduct better, which sign does $\alpha$ have?

### Solution

Setting $j=0$ gives

$$\alpha=-\frac{1}{eT}\,\frac{\int(E-\mu)\,\sigma\,(-\partial f/\partial E)\,dE}{\int\sigma\,(-\partial f/\partial E)\,dE}.$$

Write $E=\mu+k_BTz$. The thermal window becomes $1/[4\cosh^2(z/2)]$, which is even in $z$ and has unit area. Expand $\sigma$ about $\mu$. The constant term drops out of the numerator because $z$ is odd. The linear term leaves

$$\int_{-\infty}^{\infty}\frac{z^2\,dz}{4\cosh^2(z/2)}=\frac{\pi^2}{3}.$$

To this order $\mu$ may be replaced by $E_F$, and

$$\boxed{\alpha=-\frac{\pi^2k_B^2T}{3eE_F}\,\xi,\qquad \xi=\left.\frac{d\ln\sigma}{d\ln E}\right|_{E_F}}$$

If conductivity rises with energy, then $\xi>0$ and $\alpha<0$. A positive thermopower needs a conductivity that falls with energy. The next task is to find $\sigma(E)$.

## Problem 2. The Ziman conductivity at energy $E$

A volume $V$ holds $N$ ions, with density $n_i=N/V$. Let $v(K)$ be $n_i$ times the Fourier transform of the screened potential of one ion, so that $v$ is an energy. Treat the ions as static and the scattering in the Born approximation. Find $\sigma(E)$.

**Predict:** which deflection angles count most in the resistance, small or large?

### Solution

The matrix element between plane waves is $v(K)/N$ times the sum of phase factors $e^{-i\mathbf K\cdot\mathbf R_j}$. The mean square of that sum is $N S(K)$, so the mean square matrix element is $S|v|^2/N$.

The golden rule, weighted by the loss of forward momentum $1-\cos\theta$, gives

$$\frac1\tau=\frac{2\pi}{\hbar}\,\frac{1}{N}\,\frac{Vmk}{2\pi^2\hbar^2}\;\frac12\int_0^\pi S|v|^2(1-\cos\theta)\sin\theta\,d\theta .$$

The factor $Vmk/2\pi^2\hbar^2$ is the density of final states for one spin direction, since the scattering conserves spin.

In an elastic collision $K=2k\sin(\theta/2)$. Put $x=K/2k=\sin(\theta/2)$. Then $1-\cos\theta=2x^2$ and $\sin\theta\,d\theta=4x\,dx$, so the angular average becomes

$$\langle F\rangle=\int_0^1 4x^3F\,dx .$$

The weight $4x^3$ grows with $x$ and favours large angles. At $x=1$ the electron is thrown straight back. The rate is now

$$\frac1\tau=\frac{mk}{\pi\hbar^3n_i}\,\langle S|v|^2\rangle .$$

A free-electron gas filled up to $k$ has density $k^3/3\pi^2$, hence $\sigma=e^2k^3\tau/(3\pi^2m)$ and

$$\boxed{\sigma(E)=\frac{e^2\hbar^3n_i}{3\pi m^2}\;\frac{k^2}{\langle S|v|^2\rangle}}$$

## Problem 3. Differentiate with respect to energy

Find $\xi$. Allow the form factor to depend on the electron's own wavenumber as well as on the transfer, $v=v(K,k)$.

**Predict:** energy enters $\sigma(E)$ in three places. Name them.

### Solution

The three places are the factor $k^2$, the largest possible transfer $2k$, and the explicit $k$ in $v(K,k)$. The liquid's structure and the screening cloud belong to the actual metal. They stay fixed while we compare electrons of neighbouring energies.

To expose the second place, return from $x$ to $K$:

$$\langle S|v|^2\rangle=\frac{4}{(2k)^4}\int_0^{2k}K^3S(K)|v(K,k)|^2\,dK .$$

Apply $k\,d/dk$ term by term:

- The prefactor gives $-4\langle S|v|^2\rangle$.
- The upper limit gives $4S(2k)|v(2k,k)|^2$.
- The explicit dependence gives $k\langle S\,\partial|v|^2/\partial k\rangle$, with the derivative taken at fixed $K$.

Divide by $\langle S|v|^2\rangle$ and evaluate at $k_F$. With

$$q=\frac{S(2k_F)\,|v(2k_F)|^2}{\langle S|v|^2\rangle},\qquad r=\frac{k_F\langle S\,\partial|v|^2/\partial k\rangle}{\langle S|v|^2\rangle},$$

the logarithmic derivative is

$$\frac{d\ln\sigma}{d\ln k}=2-(-4+4q+r)=6-4q-r .$$

Since $E\propto k^2$, a derivative with respect to $\ln E$ is half of one with respect to $\ln k$:

$$\boxed{\xi=3-2q-\frac r2}$$

The number $q$ compares the strength of straight backscattering with the weighted mean strength. The number $r$ measures how the scattering strength at fixed transfer changes with electron energy.

## Problem 4. When does the sign reverse?

Take a form factor without explicit energy dependence, so $r=0$. Let $S|v|^2=CK^m$ with $C>0$ and $m\ge0$. Find $\xi$ and the value of $m$ at which $\alpha$ changes sign.

**Predict:** what is $q$ if all transfers scatter equally?

### Solution

With $K=2k_Fx$ the constant $C(2k_F)^m$ cancels from $q$, and

$$q=\left[\int_0^1 4x^{3+m}\,dx\right]^{-1}=1+\frac m4,\qquad \xi=1-\frac m2 .$$

Equal scattering means $m=0$, hence $q=1$ and $\xi=1$, which gives a negative thermopower. The sign reverses at $m=2$, where $q=3/2$. For $m>2$ the thermopower is positive although the carriers are electrons.

The mechanism can be read from the upper limit in Problem 3. An electron of slightly higher energy can make slightly larger transfers. If those new transfers scatter strongly enough, the faster electron conducts worse. For any form factor with $r=0$, the condition for this is

$$q>\frac32 .$$

## Problem 5. The structure of a trivalent liquid

We now model liquid Al, Ga and In together, as one trivalent liquid. Its parameters are assumed: $Z=$ 3 conduction electrons per ion, $n_i=$ 0.05 ions per cubic ångström, and hard-sphere ions with packing fraction $\eta=$ 0.45. Results that follow belong to this model. Find $S(2k_F)$.

**Predict:** does $2k_F$ times the sphere diameter $d$ depend on the ion density once $Z$ and $\eta$ are fixed?

### Solution

The electron density $Zn_i$ gives $k_F=(3\pi^2Zn_i)^{1/3}=$ 1.64 Å⁻¹ and $E_F=$ 10.3 eV. The packing fraction is $\eta=\pi n_id^3/6$. Eliminating $n_i$ gives

$$2k_Fd=2\,(18\pi Z\eta)^{1/3},$$

which is free of the ion density. Here it equals 8.48.

For hard spheres, the Percus–Yevick equation has a closed solution. With $y=Kd$,

$$a=\frac{1+2\eta}{(1-\eta)^2},\qquad b=-\frac{3\eta}{2(1-\eta)^2},\qquad S=\frac{1}{A^2+B^2},$$

$$A=1+12\eta\left[a\,\frac{\sin y-y\cos y}{y^3}+b\,\frac{1-\cos y}{y^2}\right],$$

$$B=12\eta\left[a\,\frac{y^2-2y\sin y+2-2\cos y}{2y^3}+b\,\frac{y-\sin y}{y^2}\right].$$

At $K=2k_F$ this gives $S=$ 0.773. At five sixths of that transfer it gives $S=$ 2.28. The structure therefore favours transfers somewhat short of straight backscattering. Whether $q$ is large now depends on the form factor.

## Problem 6. The form factor and the thermopower

Give each ion an empty core of radius $r_c$. Its bare potential energy for an electron is zero for $\rho<r_c$ and $-Ze^2/(4\pi\varepsilon_0\rho)$ for $\rho>r_c$, where $\rho$ is the distance from the ion. Screen it in the Thomas–Fermi approximation. Find $q$, $\xi$ and $\alpha$ at 1000 K for the assumed core radii 0.50, 0.55 and 0.60 Å. The radii span a range within the model and are not assigned to individual elements.

**Predict:** the form factor has a node. Does a larger core move it towards $2k_F$ or away from it?

### Solution

The Fourier integral of the Coulomb tail is made convergent by a factor $e^{-\mu\rho}$, with $\mu\to0$ at the end:

$$\int_{r_c}^{\infty}\sin(K\rho)\,e^{-\mu\rho}\,d\rho\;\to\;\frac{\cos Kr_c}{K}.$$

Multiplying by the remaining factors gives the bare form factor $-(Zn_ie^2/\varepsilon_0K^2)\cos Kr_c$. Thomas–Fermi screening divides it by $1+\kappa^2/K^2$, where

$$\kappa^2=\frac{3Zn_ie^2}{2\varepsilon_0E_F}.$$

In terms of $x=K/2k_F$ the result is

$$v_F=\frac{2E_F}{3}\,\varphi,\qquad \varphi(x)=-\frac{\lambda\cos(2k_Fr_cx)}{x^2+\lambda},\qquad \lambda=\frac{\kappa^2}{4k_F^2}=\frac{1}{\pi a_0k_F},$$

with $a_0$ the Bohr radius. Here $\lambda=$ 0.366.

The first node lies at $x_0=\pi/(4k_Fr_c)$. A larger core moves it to smaller $x$. For the three radii $x_0$ is below 1, so the node moves away from $2k_F$. Over this range $2k_Fr_c$ lies between $\pi/2$ and $\pi$, where $|\cos(2k_Fr_c)|$ grows with $r_c$. The backscattering amplitude grows with it.

This form factor has no explicit dependence on $k$, so $r=0$. Inserting $S$ from Problem 5 and integrating numerically gives:

| $r_c$ (Å) | node $x_0$ | $q$ | $\xi=3-2q$ | $\alpha$ (V/K) |
|---|---|---|---|---|
| 0.50 | 0.956 | 0.0245 | 2.95 | −7.00 × 10⁻⁶ |
| 0.55 | 0.869 | 0.465 | 2.07 | −4.91 × 10⁻⁶ |
| 0.60 | 0.796 | 1.38 | 0.244 | −5.80 × 10⁻⁷ |

As the core grows, $q$ rises and $\xi$ falls. All three values of $q$ stay below $3/2$, so the thermopower of the model remains negative. The liquid structure is the same in each row. The change comes from the position of the node.

## Problem 7. Let the core depend on energy

Keep the largest core, $r_c=$ 0.60 Å. Inside it, add a potential well of depth

$$D(E)=D'\,(E-E_F),$$

so that the potential energy there is $-D(E)$. The screening potential is held fixed, and the added term is not screened further. Find $r$ for the assumed slope $D'=$ −0.5. Then find the slope at which the thermopower vanishes.

**Predict:** with $D'<0$, an electron above $E_F$ meets a repulsive core. Is it scattered straight back more strongly or less?

### Solution

The Fourier transform of the well, times $n_i$, gives

$$v(K,k)=v_F(K)-D(E)\,c\,g(Kr_c),$$

$$c=\frac{4\pi n_ir_c^3}{3},\qquad g(z)=\frac{3(\sin z-z\cos z)}{z^3}.$$

At the Fermi level $D=0$, so $q$ keeps its value from Problem 6. The slope, however, does not vanish. Since $k\,\partial E/\partial k=2E$,

$$k_F\frac{\partial v}{\partial k}=-2E_FD'\,c\,g .$$

With $\partial v^2/\partial k=2v\,\partial v/\partial k$ and $v_F=(2E_F/3)\varphi$, the definition of $r$ becomes

$$r=-6D'c\,\frac{\langle S\varphi g\rangle}{\langle S\varphi^2\rangle}.$$

Now check the prediction. At $2k_F$ the node has been passed, so $v_F>0$. For $D'<0$ the added term above $E_F$ is also positive there, and straight backscattering becomes stronger. Below the node $v_F<0$, and the same term weakens the scattering. The sign of $r$ depends on which region carries more weight in $\langle S\varphi g\rangle$.

The integral gives $r=$ 0.318, which is positive, so the large transfers prevail. Then

$$\xi=3-2q-\frac r2$$

equals 0.0856, compared with 0.244 for the energy-independent core. The thermopower is −2.03 × 10⁻⁷ V/K. It is weaker than before and still negative.

Since $r$ is proportional to $D'$, write $r=r_1D'$, with $r_1=$ −0.635. The thermopower vanishes when $r=6-4q$, that is at

$$D'_0=\frac{6-4q}{r_1},$$

which equals −0.769. A slope more negative than this makes $\xi$ negative and $\alpha$ positive.

The model thus shows both routes to a sign reversal. Stronger scattering at $2k_F$ raises $q$, and scattering that strengthens with electron energy raises $r$. Either one can make the faster electrons the poorer conductors, and the thermopower then turns positive.